# The binomial distribution of nitrogen neighbours in random stoichiometric silicon oxynitride

## Definitions and conventions

A silicon oxynitride SiO\(_x\)N\(_y\) contains \(x\) oxygen atoms and \(y\) nitrogen atoms per silicon atom. Consider a network with \(M\) silicon atoms, and therefore \(xM\) oxygen and \(yM\) nitrogen atoms. Both numbers are taken to be whole.

Each silicon atom has four places where a bond can attach, called *slots*, so the network has \(4M\) slots. Each oxygen atom offers two bond ends and each nitrogen atom three. A bond joins one end to one slot. For a chosen silicon atom, \(k\) is the number of its bonds that go to nitrogen, and \(k'\) is the number of different nitrogen atoms among its neighbours. The two differ if one nitrogen atom is bonded twice to the same silicon atom.

The assumptions are:

**(A1) Stoichiometric bonding.** Every silicon atom has four bonds, every oxygen atom two and every nitrogen atom three. All bonds are Si–O or Si–N. There are no Si–Si bonds, no bonds to hydrogen and no broken bonds.

**(A2) Random bonding.** All \((4M)!\) ways of assigning the bond ends to the slots are equally likely. This assumption ignores distance. In such a network the number of silicon atoms reached grows by a factor of about \(3(1+p)\) per Si–O–Si or Si–N–Si step, faster than space allows. (A2) therefore models the four bonds of one atom, not the rings or longer-range structure of a solid. Whether a real film follows it must be checked against measurement.

The results are pure numbers, for which atomic units have no use. The example uses nm, cm\(^{-2}\), K and eV. Binomial coefficients are written \(\binom{n}{m}\), and are zero when \(m<0\) or \(m>n\).

## Theorem

Under (A1), \(2x+3y=4\), and the fraction of silicon's bonds that go to nitrogen is

\[
p=\frac{3y}{2x+3y}=\frac{3y}{4}.
\]

Under (A1) and (A2), at fixed composition and for \(M\to\infty\), both \(k\) and \(k'\) follow the binomial law

\[
P(k)=\binom4k p^k(1-p)^{4-k},\qquad k=0,1,2,3,4 .
\]

The proof has three parts: a count of bonds, the law for a finite network with its limit, and the step from bonds to neighbours.

## Lemma 1: composition fixes the mean

*Under (A1), \(p=3y/4\), and the average of \(k\) over all silicon atoms is \(3y\), however the atoms are arranged.*

*Proof.* Count the bonds twice. Seen from silicon there are \(4M\). Seen from the other atoms there are \(2xM\) bonds to oxygen and \(3yM\) to nitrogen. Every bond has silicon at one end and oxygen or nitrogen at the other, so

\[
4M=2xM+3yM\quad\Longrightarrow\quad 2x+3y=4 .
\]

The number of Si–N bonds is \(B=3yM\). Their share of all bonds is

\[
p=\frac{B}{4M}=\frac{3yM}{(2x+3y)M}=\frac{3y}{4}.
\]

Dividing \(B\) by the number of silicon atoms gives the average \(B/M=3y=4p\). Randomness was not used. \(\square\)

**Remark (bond fraction and atom fraction).** Solving for the composition gives \(y=4p/3\) and \(x=2(1-p)\). The limits are SiO\(_2\) at \(p=0\) and Si\(_3\)N\(_4\), with \(y=4/3\), at \(p=1\). The share of nitrogen among the oxygen and nitrogen atoms is

\[
r=\frac{y}{x+y}=\frac{4p/3}{2-2p+4p/3}=\frac{2p}{3-p}.
\]

Between the two limits \(3-p>2\), so \(r<p\): a nitrogen atom takes part in three bonds and an oxygen atom in two. If the nitrogen content is given as a fraction \(c\) of all atoms, then

\[
c=\frac{y}{1+x+y}=\frac{4p}{9-2p}
\quad\Longrightarrow\quad p=\frac{9c}{4+2c}.
\]

## Lemma 2: the law for a finite network

*Under (A1) and (A2), the probability that a given silicon atom has \(k\) bonds to nitrogen is*

\[
P_M(k)=\binom4k\,\frac{\binom{4M-4}{B-k}}{\binom{4M}{B}} .
\]

*Proof.* Choose a set of \(B\) slots to hold the nitrogen ends. The \(B\) nitrogen ends can be arranged on them in \(B!\) ways, and the oxygen ends on the others in \((4M-B)!\) ways. This product is the same for every choice of the set. By (A2), all \(\binom{4M}{B}\) sets are therefore equally likely.

For the chosen atom to have \(k\) nitrogen bonds, \(k\) of its four slots must belong to the set, which can happen in \(\binom4k\) ways. The other \(B-k\) members must lie among the remaining \(4M-4\) slots, in \(\binom{4M-4}{B-k}\) ways. Dividing the product by the number of sets gives the formula. \(\square\)

This is the hypergeometric law. A network of two silicon, two nitrogen and one oxygen atom shows it in small numbers. Here \(4M=8\) and \(B=6\), so

\[
P_2(2)=\frac{6\cdot1}{28}=\frac3{14},\qquad
P_2(3)=\frac{4\cdot4}{28}=\frac47,\qquad
P_2(4)=\frac{1\cdot6}{28}=\frac3{14}.
\]

The values \(k=0\) and \(k=1\) are impossible, because only two oxygen ends exist. Enumeration of all assignments of the eight ends gives the same fractions.

## Lemma 3: the large-network limit

*At fixed \(p\), \(P_M(k)\to P(k)\), with an error at most of order \(1/M\).* For particular \(p\) and \(k\), such as \(p=1/2\) with \(k=1\) or 3, the \(1/M\) term vanishes and the error falls as \(1/M^2\).

*Proof.* Write the binomial coefficients of Lemma 2 as factorials:

\[
\frac{\binom{4M-4}{B-k}}{\binom{4M}{B}}
=\frac{B!}{(B-k)!}\;
\frac{(4M-B)!}{(4M-B-4+k)!}\;
\frac{(4M-4)!}{(4M)!}.
\]

The first quotient has \(k\) factors \(B-i\), the second has \(4-k\) factors \(4M-B-i\), and the last is the inverse of four factors \(4M-j\). Insert \(B=4Mp\) and divide numerator and denominator by \((4M)^4\):

\[
P_M(k)=\binom4k\,
\frac{\displaystyle\prod_{i=0}^{k-1}\Bigl(p-\frac{i}{4M}\Bigr)
\prod_{i=0}^{3-k}\Bigl(1-p-\frac{i}{4M}\Bigr)}
{\displaystyle\prod_{j=0}^{3}\Bigl(1-\frac{j}{4M}\Bigr)} .
\]

An empty product equals one. There are at most eight factors, and each differs from its limit by a term of order \(1/M\). The numerator tends to \(p^k(1-p)^{4-k}\) and the denominator to one. \(\square\)

For \(0<p<1\) the leading error follows by adding the relative changes of the factors. The sums needed are \(0+1+\dots+(k-1)=k(k-1)/2\), likewise \((4-k)(3-k)/2\), and \(0+1+2+3=6\). The last enters with a plus sign because it comes from the denominator:

\[
P_M(k)\simeq P(k)\left[1+\frac1{4M}\left(6-\frac{k(k-1)}{2p}-\frac{(4-k)(3-k)}{2(1-p)}\right)\right].
\]

At \(p=0.3\) the largest error occurs at \(k=1\). There the inner bracket is \(6-3/0.7=1.714\), and the error is \(0.4116\times1.714/(4M)=0.176/M\). The full finite law gives largest errors of 0.0186, 0.00177 and 0.000176 for \(M=10\), 100 and 1000, in agreement with this estimate at large \(M\).

## Lemma 4: bonds and neighbours

*The expected number of pairs of slots on one silicon atom that are joined to the same nitrogen atom is \(12p/(4M-1)\).*

*Proof.* Four slots form six pairs. In a given pair, the first slot holds a nitrogen end with probability \(p\). Of the \(4M-1\) ends left for the second slot, two belong to the same nitrogen atom. The expected number is therefore

\[
6\cdot p\cdot\frac{2}{4M-1}=\frac{12p}{4M-1}. \qquad\square
\]

**Proof of the theorem.** Lemma 1 gives the statements about composition, and Lemmas 2 and 3 give the law of \(k\). The numbers \(k\) and \(k'\) differ only if at least one such pair is present. The probability of at least one pair cannot exceed the expected number of pairs, so

\[
\text{Prob}(k'\ne k)\le\frac{12p}{4M-1}\longrightarrow0 .
\]

Hence \(k'\) has the same limiting law as \(k\). \(\square\)

**Remark.** The expected number of such pairs in the whole network, \(12pM/(4M-1)\), does not vanish but tends to \(3p\). Their share of the silicon atoms is what vanishes. For \(M=50\) and \(p=0.3\) the formula gives 0.905, and an average over 2000 random networks gave 0.890.

## Mean and variance

Let \(I_a=1\) if slot \(a\) of the chosen atom holds a nitrogen end, and \(I_a=0\) otherwise, so that \(k=I_1+I_2+I_3+I_4\). Each \(I_a\) has mean \(p\) and variance \(p-p^2=p(1-p)\). For two different slots,

\[
\langle I_aI_b\rangle-p^2
=p\,\frac{4Mp-1}{4M-1}-p^2
=-\frac{p(1-p)}{4M-1}.
\]

The sign is negative because a nitrogen end used in one slot is no longer available for the other. The variance of the sum contains four single variances and twelve ordered pairs:

\[
\text{Var}\,k=4p(1-p)-\frac{12p(1-p)}{4M-1}
=4p(1-p)\,\frac{4M-4}{4M-1}.
\]

As \(M\to\infty\) this becomes \(4p(1-p)\). The mean is \(4p\) for every \(M\).

## Why composition alone is not enough

**An ordered network.** Take \(x=1/2\), \(y=1\), so that \(2x+3y=4\) and \(p=3/4\). Number the silicon atoms around a ring, with \(M\) even and at least four. Bond nitrogen atom \(j\) to silicon atoms \(j\), \(j+1\) and \(j+2\), and bond oxygen atom \(i\) to silicon atoms \(2i\) and \(2i+1\). Every silicon atom then has three different nitrogen neighbours and one oxygen neighbour. This list of bonds satisfies (A1), though it is not meant as a crystal structure. Its distribution is \(P(3)=1\), whereas the binomial law gives

\[
P(3)=4\left(\tfrac34\right)^3\tfrac14=0.422 .
\]

Both have mean 3, as Lemma 1 requires.

**A separated mixture.** Suppose that large regions of pure SiO\(_2\) and pure Si\(_3\)N\(_4\) lie side by side, with boundaries neglected. A fraction \(p\) of the silicon atoms has \(k=4\) and the rest have \(k=0\). The mean is again \(4p\), but the variance is

\[
16p-(4p)^2=16p(1-p),
\]

four times the binomial value. A measured composition cannot distinguish these arrangements, but the distribution of \(k\) can.

## Proposition 1: a preference for like or unlike bonds

Suppose that each pair of unlike bonds on one silicon atom, one to oxygen and one to nitrogen, costs an energy \(w\). An atom with \(k\) nitrogen bonds has \(k(4-k)\) such pairs, hence the energy \(E_k=wk(4-k)\). Let each placement of the nitrogen ends be weighted by its Boltzmann factor at temperature \(T\).

*In a large network,*

\[
P_w(k)=\frac{1}{Z}\binom4k z^k\exp\left[-\frac{wk(4-k)}{k_{\mathrm B}T}\right],
\]

*where \(Z\) normalizes the law and \(z\) is fixed by \(\langle k\rangle=4p\).*

*Proof.* Let \(n_k=Mf_k\) silicon atoms have \(k\) nitrogen bonds. The total weight of all placements with these numbers is

\[
\frac{M!}{\prod_k n_k!}\prod_k\left[\binom4k e^{-E_k/k_{\mathrm B}T}\right]^{n_k}.
\]

With Stirling's formula, \(\ln n!\simeq n\ln n-n\), its logarithm per silicon atom becomes

\[
S=\sum_k f_k\left[\ln\binom4k-\frac{E_k}{k_{\mathrm B}T}-\ln f_k\right].
\]

Because \(S\) multiplies \(M\) in the exponent, the weight concentrates at the maximum of \(S\) as \(M\) grows. The constraints are \(\sum_kf_k=1\) and \(\sum_kkf_k=4p\). With multipliers \(\alpha\) and \(\ln z\), setting the derivative with respect to \(f_k\) to zero gives

\[
\ln\binom4k-\frac{E_k}{k_{\mathrm B}T}-\ln f_k-1-\alpha+k\ln z=0 .
\]

Solving for \(f_k\) gives the stated form. The function \(-f\ln f\) is strictly concave and the other terms are linear, so the maximum is unique. All silicon atoms are equivalent, so \(f_k\) is also the probability for one atom. \(\square\)

For \(w=0\) the normalizer is \((1+z)^4\), and the law is binomial with \(p=z/(1+z)\). The energies \(E_k\) span a range of \(4|w|\), so every \(P_w(k)\) tends to its binomial value as \(4|w|/k_{\mathrm B}T\to0\). At a small but nonzero ratio, the relative change can be much larger for rare surroundings than for common ones. The law assumes that the bonds reached equilibrium at temperature \(T\). If that arrangement is frozen in on cooling, \(T\) remains the temperature of equilibrium, not the temperature of use.

## Proposition 2: a composition that varies with depth

*If \(k\) is binomial at each depth with a local \(p\), and bars denote averages over the silicon atoms of the film, then*

\[
\text{Var}\,k=4\bar p(1-\bar p)+12\,\text{Var}\,p .
\]

*Proof.* At fixed \(p\), the mean square is the variance plus the squared mean:

\[
\langle k^2\rangle_p=4p(1-p)+16p^2=4p+12p^2 .
\]

Average over depth and subtract the square of the overall mean \(4\bar p\):

\[
\text{Var}\,k=4\bar p+12\,\overline{p^2}-16\bar p^2
=4\bar p(1-\bar p)+12\left(\overline{p^2}-\bar p^2\right).\qquad\square
\]

The variance exceeds that of the binomial law with the same mean unless \(p\) is uniform. The film-averaged distribution is then not binomial, although each layer obeys the theorem.

## Worked example: a thin nitrided gate oxide

Take \(x=1.4\) and \(y=0.4\). Then \(2x+3y=2.8+1.2=4\), and the nitrogen content is \(0.4/2.8=14.3\) at.%. The bond probability is \(p=1.2/4=0.3\), so

\[
\begin{aligned}
P(0)&=0.7^4=0.240,\\
P(1)&=4(0.3)(0.7)^3=0.412,\\
P(2)&=6(0.3)^2(0.7)^2=0.265,\\
P(3)&=4(0.3)^3(0.7)=0.076,\\
P(4)&=(0.3)^4=0.008 .
\end{aligned}
\]

About a quarter of the silicon atoms have no nitrogen neighbour, and fewer than one in a hundred has the all-nitrogen surroundings found in Si\(_3\)N\(_4\). The mean is 1.20 and the variance \(4(0.3)(0.7)=0.84\).

One random network of 20 000 silicon atoms, in which different nitrogen neighbours were counted, gave 0.243, 0.407, 0.266, 0.076 and 0.008. The largest deviation, 0.005 at \(k=1\), is comparable with the sampling error \(\sqrt{0.412\times0.588/20000}=0.0035\).

Using the atom ratio \(r=0.4/1.8=0.222\) in place of \(p\) would give \(P(0)=0.366\) and a mean of 0.889. That mean contradicts the bond count \(3y=1.20\).

For a film 2.0 nm thick with mass density 2.4 g/cm\(^3\), the molar mass per silicon atom is 56.09 g/mol. The silicon density is \(2.58\times10^{22}\) cm\(^{-3}\). Multiplication by \(2.0\times10^{-7}\) cm gives \(5.15\times10^{15}\) silicon atoms per cm\(^2\), and a further factor \(y=0.4\) gives \(2.06\times10^{15}\) nitrogen atoms per cm\(^2\).

**Size of a bond preference.** Suppose that the bonds reach equilibrium at 1300 K and keep that arrangement on cooling. This temperature lies below the glass transition of bulk silica, so a short anneal need not reach equilibrium, and the figures below show sensitivity only. At this temperature \(k_{\mathrm B}T=0.112\) eV. The trial values \(w=\pm0.02\) eV are chosen to show sensitivity and are not computed bond energies. At fixed composition, \(w=+0.02\) eV raises \(P(0)\) to 0.292 and \(P(4)\) to 0.022, because atoms with four like bonds pay no energy. The variance becomes 1.07. With \(w=-0.02\) eV, \(P(0)\) falls to 0.198, \(P(1)\) rises to 0.462 and the variance is 0.68. Here \(4|w|=0.08\) eV is not small compared with \(k_{\mathrm B}T\), so even this modest energy matters. A single \(w\) cannot describe every kind of order. At \(p=0.3\) it keeps \(P(3)\) at or below about 0.11, whereas a mixture of SiO\(_2\) and Si\(_2\)N\(_2\)O regions of the same composition has \(P(0)=0.6\) and \(P(3)=0.4\).

**Comparison with real films.** The thickness, density, composition and 1300 K anneal are illustrative values for a nitrided gate oxide. The composition of a real film need not be uniform. As a model profile, let \(p\) fall linearly from 0.6 at the top to zero at the substrate, with uniform silicon density and the same mean \(\bar p=0.3\). Then \(\text{Var}\,p=0.6^2/12=0.03\), and the variance of \(k\) rises from 0.84 to \(0.84+0.36=1.20\). \(P(0)\) rises from 0.240 to 0.330, and \(P(4)\) from 0.008 to 0.026. Uniform silicon density is a simplification. If the molar volumes of oxide (2.2 g/cm\(^3\)) and nitride (2.9 to 3.1 g/cm\(^3\)) are taken as additive, the top holds about 35% more silicon per volume than the bottom, \(\bar p\) becomes about 0.315 and \(P(0)\) about 0.31. If the bonding within each layer is random, the binomial law should therefore be applied layer by layer in such a film.

Two further departures concern (A1). Silicon atoms at the substrate interface keep some Si–Si bonds. One Si(100) monolayer has \(6.78\times10^{14}\) atoms per cm\(^2\), which is 13% of the number of silicon atoms in the film. If one such layer is counted together with the film, it forms \(0.132/1.132\), or about 12%, of the total. If the distribution within the film stays unchanged, no probability \(P(k)\) can shift by more than about 0.12. The film need not stay unchanged, because the interface atoms take bond ends from its oxygen and nitrogen. If each takes two nitrogen ends at fixed total nitrogen, \(p\) in the film falls to 0.234 and its \(P(0)\) rises by 0.10. A second such layer, for example at a silicon gate, raises the weight of interface atoms to about 21%. At fixed density the weight of the layer relative to the film falls as the inverse of the thickness.

If 5% of nitrogen's bonds end on hydrogen, at fixed \(x\) and \(y\), the mean number of Si–N bonds per silicon atom falls from 1.20 to \(1.20\times0.95=1.14\). This leaves 0.06 of silicon's four bonds, on average, that must be broken or go to silicon or hydrogen. Assumption (A1) then fails, although the composition still satisfies \(2x+3y=4\). The numerical output below lists the distributions to more digits.

## Numbers as computed

```
O per Si, x = 1.40; N per Si, y = 0.40
nitrogen content = 14.3 at.%
nitrogen-bond probability p = 0.3000
Distributions below list P(0) P(1) P(2) P(3) P(4)
binomial: 0.2401 0.4116 0.2646 0.0756 0.0081
random network of 20000 Si: 0.2429 0.4069 0.2660 0.0761 0.0083
mean k = 1.2000, variance = 0.8400
atom ratio y/(x+y) = 0.2222
binomial with atom ratio (wrong): 0.3660 0.4182 0.1792 0.0341 0.0024
mean k with atom ratio (wrong) = 0.8889
two-Si network, 2 N and 1 O, enumerated: 0 0 3/14 4/7 3/14
same-N slot pairs per Si there = 9/7
largest finite-size error, M = 10: 0.018556
largest finite-size error, M = 100: 0.001773
largest finite-size error, M = 1000: 0.000176
same-N slot pairs in whole network, M = 50:
  simulated 0.890, formula 0.905
ordered network x=0.5 y=1: 0.0000 0.0000 0.0000 1.0000 0.0000
binomial for x=0.5 y=1: 0.0039 0.0469 0.2109 0.4219 0.3164
oxide-nitride mixture, p as above: 0.7000 0.0000 0.0000 0.0000 0.3000
variance of that mixture = 3.3600
anneal temperature = 1300 K, k_B T = 0.1120 eV
unlike pair costs w = +0.02 eV: 0.2919 0.3564 0.2332 0.0969 0.0216
  variance = 1.0672
unlike pair gains, w = -0.02 eV: 0.1984 0.4624 0.2828 0.0538 0.0027
  variance = 0.6804
linear profile, p from 0.60 to 0: 0.3299 0.3043 0.2275 0.1123 0.0259
  variance of p = 0.0300, variance of k = 1.2000
film thickness = 2.0 nm, density = 2.4 g/cm3
molar mass per Si = 56.086 g/mol
Si density = 2.577e+22 cm^-3
Si areal density of film = 5.154e+15 cm^-2
N areal density of film = 2.062e+15 cm^-2
Si(100) monolayer = 6.781e+14 cm^-2
monolayer / film Si = 13.2 %
share of N bonds ending on H = 5 %
mean k with that hydrogen = 1.1400
```
